# Steady Capture by a Partially Reactive Sphere: a program that tests the result

```python
"""
Steady capture by a partially reactive sphere:
    k_ss = 4 pi D R k / (k + 4 pi D R)
D: diffusivity; R: sphere radius; k: intrinsic contact rate coefficient,
defined by capture current = k * concentration at contact.
h = k/(4 pi D R) is the reactivity ratio; kappa = k/(4 pi R^2).
The diffusion and walker tests use R = D = 1. The example is interstitial oxygen captured
by an oxide precipitate in silicon, with rough typical material values.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.special import erfcx

PI4 = 4 * np.pi


def capture_coefficient(D, R, k):
    return PI4 * D * R * k / (k + PI4 * D * R)


def radial_cells(outer, count):
    """Nodes, link conductances and cell volumes from r = 1 to outer."""
    stretch = np.linspace(0, np.log(1 + (outer - 1) / 0.1), count)
    r = 1 + 0.1 * np.expm1(stretch)
    faces = (r[1:] + r[:-1]) / 2
    links = PI4 * faces**2 / np.diff(r)
    edges = np.concatenate(([1.0], faces, [r[-1]]))
    return r, links, PI4 / 3 * np.diff(edges**3)


def steady_solution(h, outer, far=1.0, source=0.0):
    """Finite-volume steady state; source is a release current at r = 1."""
    r, links, _ = radial_cells(outer, 1500)
    k = PI4 * h
    band = np.zeros((3, r.size))
    band[0, 1:] = -links
    band[2, :-1] = -links
    band[1, :-1] += links
    band[1, 1:] += links
    band[1, 0] += k
    band[2, -2], band[1, -1] = 0.0, 1.0
    rhs = np.zeros(r.size)
    rhs[0], rhs[-1] = source, far
    c = solve_banded((1, 1), band, rhs)
    return r, c, k * c[0] - source


def transient_rates(h, times):
    """Capture current after a uniform start, by direct time integration."""
    r, links, volumes = radial_cells(300.0, 700)
    loss = np.zeros(r.size)
    loss[:-1] += links
    loss[1:] += links
    loss[0] += PI4 * h
    matrix = diags([links / volumes[1:], -loss / volumes,
                    links / volumes[:-1]], [-1, 0, 1], format="csc")
    run = solve_ivp(lambda t, c: matrix @ c, (0, times[-1]),
                    np.ones(r.size), method="BDF", jac=matrix,
                    t_eval=times, rtol=1e-7, atol=1e-9)
    assert run.success
    return PI4 * h * run.y[0]


def walker_capture(h, start, walkers, dt, seed):
    """Fraction of Brownian walkers captured by the unit sphere.
    A step ending inside sticks with probability h*sqrt(pi*dt), else it is
    reflected. Beyond r = shell, free diffusion returns with chance shell/r.
    """
    rng = np.random.default_rng(seed)
    r = np.full(walkers, start)
    width, shell, captured = np.sqrt(2 * dt), 2.0, 0
    stick = h * np.sqrt(np.pi * dt)
    while r.size:
        along = r + width * rng.standard_normal(r.size)
        across2 = 2 * width**2 * rng.standard_exponential(r.size)
        r = np.sqrt(along**2 + across2)
        inside = np.flatnonzero(r < 1)
        beyond = np.flatnonzero(r > shell)
        stuck = inside[rng.random(inside.size) < stick]
        lost = beyond[rng.random(beyond.size) > shell / r[beyond]]
        r[inside] = 2 - r[inside]
        r[beyond] = shell
        captured += stuck.size
        if stuck.size + lost.size:
            r = np.delete(r, np.concatenate((stuck, lost)))
    return captured / walkers


# ---------------- example inputs (lengths in cm unless named nm) -----------
kT = constants.k / constants.e * 1300.0        # eV
nm = 1e-7                                      # cm
R = 10 * nm
hop = 0.2 * nm
barrier = 0.3                                  # eV, chosen extra barrier
D = 0.1 * np.exp(-2.5 / kT)                    # cm2/s
c0 = 8e17                                      # cm-3
c_flat = 1e23 * np.exp(-1.5 / kT)              # cm-3
gamma = 2.5                                    # eV/nm2
v_oxide, v_si = 0.045, 0.020                   # nm3 per SiO2, per Si
omega = v_oxide / 2                            # nm3 per O
ejected = (v_oxide / v_si - 1) / 2             # interstitials per O
si_transport = 1e7                             # D_I * C_I,eq in cm-1 s-1
density = 1e9                                  # precipitates per cm3

kappa = D / hop * np.exp(-barrier / kT)
k = PI4 * R**2 * kappa
k_diff = PI4 * D * R
k_ss = capture_coefficient(D, R, k)
h = k / k_diff
share = k_ss / k_diff

# ---------------- steady current, profile, release, finite cell ------------
worst = 0.0
for ratio in (0.1, 1.0, h, 30.0):
    r, c, current = steady_solution(ratio, 1e5)
    expected = capture_coefficient(1.0, 1.0, PI4 * ratio)
    worst = max(worst, abs(current / expected - 1))
    assert np.max(np.abs(c - (1 - expected / (PI4 * r)))) < 1e-4
    assert abs(c[0] * (1 + ratio) - 1) < 1e-3
assert worst < 1e-4

c_eq_test = 0.3
_, _, net = steady_solution(h, 1e5, source=PI4 * h * c_eq_test)
assert abs(net / (PI4 * share * (1 - c_eq_test)) - 1) < 1e-4
_, _, in_cell = steady_solution(h, 10.0)
assert abs(in_cell * (1 / h + 1 - 1 / 10.0) / PI4 - 1) < 1e-4
_, emitted, _ = steady_solution(0.0, 1e5, far=0.0, source=1.0)
assert abs(emitted[0] * PI4 - 1) < 1e-4

# ---------------- transient and its late form ------------------------------
times = np.array([0.01, 0.1, 1.0, 10.0, 400.0])
numeric = transient_rates(h, times) / (PI4 * share)
formula = 1 + h * erfcx((1 + h) * np.sqrt(times))
transient_error = np.max(np.abs(numeric / formula - 1))
assert transient_error < 1e-3
late = share / np.sqrt(np.pi * times[-1])
assert abs((numeric[-1] - 1) / late - 1) < 0.02

# ---------------- Brownian walkers -----------------------------------------
walkers = 20000
found = walker_capture(1.0, 1.5, walkers, 4e-4, 7)
predicted = capture_coefficient(1.0, 1.0, PI4) / (PI4 * 1.5)
noise = np.sqrt(found * (1 - found) / walkers)
# allowance: four standard errors plus the finite-step bias
assert abs(found - predicted) < 4 * noise + 0.007

# ---------------- surface velocity from a hopping chain --------------------
sites = 40
hop_rate = D / hop**2
last_rate = hop_rate * np.exp(-barrier / kT)
rates = np.zeros((sites, sites))
for i in range(sites - 1):
    rates[i, i] += hop_rate
    rates[i, i + 1] -= hop_rate
    if i:
        rates[i, i] += hop_rate
        rates[i, i - 1] -= hop_rate
rates[0, 0] += last_rate
rates[-1, -1] = hop_rate
load = np.zeros(sites)
load[-1] = hop_rate * c0 * hop                 # fixed atoms per area
layers = np.linalg.solve(rates, load)
chain_flux = last_rate * layers[0]
continuum_flux = c0 / ((sites - 1) * hop / D + 1 / kappa)
assert abs(chain_flux / continuum_flux - 1) < 1e-8

# ---------------- equilibrium at a curved, interstitial-rich surface -------
R_nm = R / nm
curvature = np.exp(2 * gamma * omega / (R_nm * kT))
c_curved = c_flat * curvature
atoms = PI4 / 3 * R_nm**3 / omega
pool = 1e7                                     # dissolved atoms at equilibrium
S_test = 1.5


def free_energy(added, dissolved):
    """Surface plus two ideal dilute solutions, after adding O atoms."""
    radius = (3 * (atoms + added) * omega / PI4) ** (1 / 3)
    oxygen = dissolved - added
    silicon = S_test * pool + ejected * added
    ideal = sum(x * (np.log(x / pool) - 1) for x in (oxygen, silicon))
    return gamma * PI4 * radius**2 + kT * ideal


balance = brentq(lambda x: free_energy(10, x) - free_energy(-10, x),
                 0.5 * pool, 5 * pool)
assert abs(balance / pool / (curvature * S_test**ejected) - 1) < 1e-4

# ---------------- currents and neglected effects ---------------------------
J_oneway = k_ss * c0
J_release = k_ss * (c0 - c_curved)
S_stop = (c0 / c_curved) ** (1 / ejected)


def current_at(S):
    return k_ss * (c0 - c_curved * S**ejected)


S_surface = brentq(lambda S: S - 1 - ejected * current_at(S)
                   / (PI4 * R * si_transport), 1.0, S_stop)
J_coupled = current_at(S_surface)

speed = J_release * omega / (PI4 * R_nm**2)    # nm/s
step = 1.0                                     # s
grown = (R_nm**3 + 3 * J_release * step * omega / PI4) ** (1 / 3)
assert abs((grown - R_nm) / step / speed - 1) < 1e-3
t_diff = R**2 / D
t_grow = R_nm / speed
peclet = speed * R_nm / (D / nm**2)


def excess(t):
    return h * erfcx((1 + h) * np.sqrt(t / t_diff))


cell = (3 / (PI4 * density)) ** (1 / 3)
k_cell = 1 / (1 / k + (1 / R - 1 / cell) / (PI4 * D))
assert peclet < 1e-3 and excess(t_grow) < 0.01 and k_cell / k_ss < 1.01


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("temperature", kT * constants.e / constants.k, "K")
show("thermal energy kT", kT, "eV")
show("precipitate radius R", R_nm, "nm")
show("hop length a", hop / nm, "nm")
show("extra contact barrier", barrier, "eV")
show("oxygen diffusivity D", D, "cm2/s")
show("far oxygen concentration c0", c0, "cm-3")
show("surface velocity kappa", kappa, "cm/s")
show("intrinsic coefficient k", k, "cm3/s")
show("diffusion limit 4 pi D R", k_diff, "cm3/s")
show("reactivity ratio h", h)
show("steady coefficient k_ss", k_ss, "cm3/s")
show("steady coefficient k_ss, converted", k_ss * 1e24, "angstrom3/s")
show("k_ss / diffusion limit", share)
show("contact concentration / c0", 1 / (1 + h))
show("crossover radius D/kappa", D / kappa / nm, "nm")
for other in (0.2, 0.4):
    h_other = R / hop * np.exp(-other / kT)
    show(f"k_ss / diffusion limit, barrier {other} eV",
         h_other / (1 + h_other))
show("one-way capture current", J_oneway, "atoms/s")
show("flat-interface solubility", c_flat, "cm-3")
show("interface energy", gamma, "eV/nm2")
show("oxide volume per O atom", omega, "nm3")
show("silicon volume per atom", v_si, "nm3")
show("curvature factor on solubility", curvature)
show("solubility at the precipitate", c_curved, "cm-3")
show("net current with release", J_release, "atoms/s")
show("interstitials ejected per O atom", ejected)
show("interstitial transport D_I C_I,eq", si_transport, "cm-1 s-1")
show("interstitial supersaturation at surface, lone precipitate", S_surface)
show("net current with interstitials, lone precipitate", J_coupled, "atoms/s")
show("supersaturation that stops growth", S_stop)
show("diffusion time R^2/D", t_diff, "s")
show("transient excess at 1 s", 100 * excess(1.0), "%", 3)
show("growth speed with release", speed, "nm/s")
show("growth time R/(dR/dt)", t_grow, "s")
show("fixed-R transient excess at growth time", 100 * excess(t_grow), "%", 3)
show("moving-surface ratio R(dR/dt)/D", peclet, "", 3)
show("precipitate density", density, "cm-3")
show("cell radius per precipitate", cell / nm, "nm")
show("finite-cell increase of k_ss at fixed edge concentration", 100 * (k_cell / k_ss - 1), "%", 3)
show("fixed-R oxygen depletion time 1/(N k_ss)", 1 / (density * k_ss), "s")
show("hop length / radius", hop / R)
show("test: largest steady-current error", worst, "(relative)", 2)
show("test: largest transient error", transient_error, "(relative)", 2)
show("test: walkers captured, h=1, r=1.5R", found)
show("test: standard error of that fraction", noise, "", 2)
show("test: predicted capture probability", predicted)
print("all assertions hold")
```

Output:

```
temperature: 1300 K
thermal energy kT: 0.112 eV
precipitate radius R: 10 nm
hop length a: 0.2 nm
extra contact barrier: 0.3 eV
oxygen diffusivity D: 2.033e-11 cm2/s
far oxygen concentration c0: 8e+17 cm-3
surface velocity kappa: 6.983e-05 cm/s
intrinsic coefficient k: 8.776e-16 cm3/s
diffusion limit 4 pi D R: 2.555e-16 cm3/s
reactivity ratio h: 3.435
steady coefficient k_ss: 1.979e-16 cm3/s
steady coefficient k_ss, converted: 1.979e+08 angstrom3/s
k_ss / diffusion limit: 0.7745
contact concentration / c0: 0.2255
crossover radius D/kappa: 2.911 nm
k_ss / diffusion limit, barrier 0.2 eV: 0.8935
k_ss / diffusion limit, barrier 0.4 eV: 0.5845
one-way capture current: 158.3 atoms/s
flat-interface solubility: 1.531e+17 cm-3
interface energy: 2.5 eV/nm2
oxide volume per O atom: 0.0225 nm3
silicon volume per atom: 0.02 nm3
curvature factor on solubility: 1.106
solubility at the precipitate: 1.692e+17 cm-3
net current with release: 124.8 atoms/s
interstitials ejected per O atom: 0.625
interstitial transport D_I C_I,eq: 1e+07 cm-1 s-1
interstitial supersaturation at surface, lone precipitate: 1.567
net current with interstitials, lone precipitate: 114 atoms/s
supersaturation that stops growth: 12.01
diffusion time R^2/D: 0.04919 s
transient excess at 1 s: 9.68 %
growth speed with release: 0.002235 nm/s
growth time R/(dR/dt): 4475 s
fixed-R transient excess at growth time: 0.145 %
moving-surface ratio R(dR/dt)/D: 1.1e-05
precipitate density: 1e+09 cm-3
cell radius per precipitate: 6204 nm
finite-cell increase of k_ss at fixed edge concentration: 0.125 %
fixed-R oxygen depletion time 1/(N k_ss): 5.054e+06 s
hop length / radius: 0.02
test: largest steady-current error: 1.7e-05 (relative)
test: largest transient error: 9.9e-06 (relative)
test: walkers captured, h=1, r=1.5R: 0.3414
test: standard error of that fraction: 0.0034
test: predicted capture probability: 0.3333
all assertions hold
```
